**Setting.** An electron of effective mass \(m\) moves along \(z>0\) in the potential \(V(z)=eFz\), with \(e>0\) and \(F>0\). An impenetrable wall at \(z=0\) requires \(\psi(0)=0\). Energies are measured from the bottom of the well at the wall. This is a simple model of the electron sheet at a semiconductor interface. The Fang–Howard trial function is

\[
\psi_b(z)=N z\,e^{-bz/2},\qquad b>0 .
\]

## Part (a)

**Question.** Find the natural length and energy of the problem, and the exact ground-state energy.

**Answer.** Put \(z=\ell x\) in the Schrödinger equation:

\[
-\frac{\hbar^2}{2m\ell^2}\frac{d^2\psi}{dx^2}+eF\ell\,x\,\psi=E\psi .
\]

The two coefficients are equal if

\[
\ell=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad \varepsilon_0=eF\ell .
\]

Division by \(\varepsilon_0\), with \(\epsilon=E/\varepsilon_0\), leaves

\[
\psi''=(x-\epsilon)\psi .
\]

This is Airy's equation in the variable \(x-\epsilon\). Its solutions are \(\mathrm{Ai}(x-\epsilon)\) and \(\mathrm{Bi}(x-\epsilon)\). The second grows at large \(x\) and cannot be normalized. The wall then requires \(\mathrm{Ai}(-\epsilon)=0\). If the zeros of Ai are \(-a_1,-a_2,\dots\), in order of increasing distance from the origin, the ground energy is

\[
E_1=a_1\varepsilon_0,\qquad a_1=2.33811 .
\]

## Part (b)

**Question.** Normalize \(\psi_b\) and find its mean energy.

**Answer.** All the integrals follow from \(\int_0^\infty z^n e^{-bz}dz=n!/b^{n+1}\). The norm is

\[
1=N^2\int_0^\infty z^2e^{-bz}dz=\frac{2N^2}{b^3}
\quad\Rightarrow\quad N^2=\frac{b^3}{2},
\]

and the mean distance is

\[
\langle z\rangle=\frac{b^3}{2}\,\frac{3!}{b^4}=\frac{3}{b}.
\]

For the kinetic energy, integrate \(-\int\psi\psi''dz\) by parts. The boundary term \(\psi\psi'\) vanishes at the wall and at infinity, which leaves \(\int\psi'^2dz\). Since \(\psi_b'=N(1-bz/2)e^{-bz/2}\),

\[
\int_0^\infty\psi_b'^2dz
=N^2\int_0^\infty\left(1-bz+\frac{b^2z^2}{4}\right)e^{-bz}dz
=N^2\left(\frac1b-\frac1b+\frac1{2b}\right)=\frac{b^2}{4}.
\]

Multiplication by \(\hbar^2/2m\) gives \(\langle T\rangle=\hbar^2b^2/8m\), so

\[
E(b)=\frac{\hbar^2b^2}{8m}+\frac{3eF}{b}.
\]

A large \(b\) squeezes the electron against the wall and costs kinetic energy. A small \(b\) lets it spread up the potential slope. The energy grows without limit in both directions.

## Part (c)

**Question.** Minimize the energy and compare it with the exact value. Does the relative error depend on \(m\) or \(F\)?

**Answer.** Let \(\beta=b\ell\). Because \(\hbar^2/2m=\varepsilon_0\ell^2\),

\[
\frac{E}{\varepsilon_0}=\frac{\beta^2}{4}+\frac3\beta,\qquad
\frac{d}{d\beta}\frac{E}{\varepsilon_0}=\frac\beta2-\frac3{\beta^2}=0
\quad\Rightarrow\quad \beta^3=6 .
\]

The second derivative, \(1/2+6/\beta^3\), is positive for every \(\beta>0\), so this is the global minimum. In the original variables,

\[
b^3=\frac{6}{\ell^3}=\frac{12meF}{\hbar^2}.
\]

At the minimum \(3/\beta=\beta^2/2\), and therefore

\[
E_{\rm FH}=\frac34\beta^2\varepsilon_0=\frac34\,6^{2/3}\varepsilon_0=2.47645\,\varepsilon_0 .
\]

The ratio to the exact energy is

\[
\frac{E_{\rm FH}}{E_1}=\frac{2.47645}{2.33811}=1.0592 .
\]

The trial energy lies 5.9 percent above the exact one. Its excess is positive, as the variational principle requires. Mass and field enter both energies through \(\varepsilon_0\) alone, so they cancel in the ratio.

## Part (d)

**Question.** What does this error imply for the mean distance and for the wave function? Where does the trial function have the wrong shape?

**Answer.** Stretch a normalized function to \(\sqrt\lambda\,\psi(\lambda z)\), which still vanishes at the wall. Its energy is \(\lambda^2\langle T\rangle+\langle V\rangle/\lambda\). For the exact ground state this must be stationary at \(\lambda=1\). The same holds for the optimized trial function, because stretching it only changes \(b\). Hence \(2\langle T\rangle=\langle V\rangle\) in both cases, and

\[
\langle T\rangle=\frac E3,\qquad \langle z\rangle=\frac{2E}{3eF}.
\]

The mean distance is therefore also 5.9 percent too large.

For the overlap, expand the trial function in the exact states with weights \(|c_n|^2\). Replacing every energy above \(E_1\) by \(E_2\) can only lower the sum:

\[
E_{\rm FH}\ge |c_1|^2E_1+(1-|c_1|^2)E_2 .
\]

Rearranged, with \(a_2=4.08795\),

\[
1-|c_1|^2\le\frac{E_{\rm FH}-E_1}{E_2-E_1}
=\frac{2.47645-2.33811}{4.08795-2.33811}=0.079 .
\]

This is an upper bound. Direct integration gives a lost weight of 0.033.

The shape is wrong at both ends. At the wall the exact equation gives \(\psi''(0)=-\epsilon\psi(0)=0\), so there is no \(x^2\) term. The trial function begins as \(x-\beta x^2/2\). Far away it decays as \(e^{-\beta x/2}\), apart from the factor \(x\), whereas Ai falls faster, with leading exponent \(-\tfrac23x^{3/2}\).

A second trial function, \(xe^{-\gamma x^2/2}\), has no \(x^2\) term. It satisfies \(-\psi''=(3\gamma-\gamma^2x^2)\psi\), with \(\langle x^2\rangle=3/(2\gamma)\) and \(\langle x\rangle=2/\sqrt{\pi\gamma}\). Thus

\[
\frac{E}{\varepsilon_0}=\frac{3\gamma}{2}+\frac{2}{\sqrt{\pi\gamma}},\qquad
\frac32=\frac{1}{\sqrt\pi\,\gamma^{3/2}}
\quad\Rightarrow\quad \gamma=\left(\frac{4}{9\pi}\right)^{1/3}.
\]

At this minimum the potential term is twice the kinetic term, so \(E=\tfrac92\gamma\varepsilon_0=2.34478\,\varepsilon_0\), an excess of 0.29 percent. The Gaussian changes the tail as well as the start, so this comparison does not separate the two faults.

## Part (e)

**Question.** Evaluate the results for \(m=0.20\,m_e\) and \(F=1\) MV/cm. Suppose that the electrons are the only charge in the channel, that the field vanishes beyond them, and that \(F\) is the average field over the electrons. What sheet density does this represent for relative permittivity 10?

**Answer.** Here \(\hbar^2/2m=0.1905\) eV nm² and \(eF=0.100\) eV/nm, so

\[
\ell=\left(\frac{0.1905}{0.100}\right)^{1/3}\text{nm}=1.240\ \text{nm},\qquad
\varepsilon_0=0.100\times1.240\ \text{eV}=124.0\ \text{meV}.
\]

The optimum is \(b=6^{1/3}/\ell=1.466\) nm⁻¹. The exact energy is 289.8 meV and the trial energy 307.0 meV, a difference of about 17 meV. The mean distances are 1.93 nm and 2.05 nm respectively.

Let \(\rho(z)\) be the normalized electron density and \(Q(z)=\int_z^\infty\rho\,dz'\). The positive charge that balances the electrons lies at or behind the interface. With no other charge in the channel and no field beyond the electrons, Gauss's law gives the field \((en/\varepsilon)Q(z)\), where \(\varepsilon\) is the permittivity. Since \(\rho=-Q'\), its average over the electrons is

\[
\frac{en}{\varepsilon}\int_0^\infty\rho Q\,dz
=-\frac{en}{\varepsilon}\int_0^\infty QQ'\,dz=\frac{en}{2\varepsilon}.
\]

Setting this equal to \(F\) gives \(n=2\varepsilon F/e=1.1\times10^{13}\) cm⁻². The interface field is \(2F=2\) MV/cm.

## Part (f)

**Question.** These are rough typical values for a GaN high-electron-mobility transistor with an AlN interlayer. Is the 5.9 percent error the main uncertainty in the ground level of such a device?

**Answer.** No. The following separate estimates are relative to the exact hard-wall energy, 289.8 meV. They overlap and must not be added.

| Neglected effect | Shift (meV) | Shift (%) |
|---|---:|---:|
| Finite barrier, uniform field | −40 | −14 |
| Self-consistent field, 300 K | +108 | +37 |
| Unscreened exchange | −80 | −28 |
| Nonparabolic band | −3 | −1 |
| Mass 0.22 instead of 0.20 \(m_e\) | −9 | −3 |

*Finite barrier.* Take a flat, thick barrier of height \(V_B=1.8\) eV and mass \(m_B=0.30\,m_e\), keeping \(F\) fixed. In the barrier \(\psi\propto e^{\kappa z}\), with \(\kappa=\sqrt{2m_B(V_B-E)}/\hbar\). Continuity of \(\psi\) and \(\psi'/m\) gives

\[
\frac{\mathrm{Ai}'(-E/\varepsilon_0)}{m\ell\,\mathrm{Ai}(-E/\varepsilon_0)}=\frac{\kappa}{m_B},
\]

whose lowest root is 250 meV. The size can be understood simply. Seen from the well, the nearly linear wave function extrapolates to zero at a distance \(d=m_B/(m\kappa)\) behind the interface. The wall is in effect moved back by \(d\), which lowers the level by about \(eFd\). Here \(\hbar^2/2m_B=0.127\) eV nm², so \(\kappa=\sqrt{1.55/0.127}=3.5\) nm⁻¹, \(d=0.43\) nm and \(eFd=43\) meV. This is close to the calculated 40 meV, although the probability in the barrier is only 1.1 percent. For \(E\ll V_B\), \(d\) is nearly constant, and the relative shift \(d/(a_1\ell)\) falls as \(F^{1/3}\) in weaker fields. This estimate belongs to the uniform field. In the self-consistent well at fixed sheet density, the field at the interface is \(2F\), so moving the wall back by \(d\) lowers the level by about \(2eFd\), roughly twice the shift in the table.

*Self-consistent field.* The true field is \(2FQ(z)\), strong at the interface and weak far away. For a fixed trial density, integration by parts gives the mean potential energy

\[
2eF\int_0^\infty\rho(z)\int_0^zQ\,dz'\,dz=2eF\int_0^\infty Q^2dz .
\]

With \(u=bz\), \(Q=e^{-u}(1+u+u^2/2)\), and

\[
\int_0^\infty Q^2dz=\frac1b\int_0^\infty e^{-2u}\left(1+2u+2u^2+u^3+\frac{u^4}{4}\right)du=\frac{33}{16b}.
\]

The mean potential energy is thus \(33eF/8b\) instead of \(3eF/b\), a rise of \(9eF/8b=77\) meV. This rise is measured from the trial energy, 307 meV. The fixed-density level is therefore 384 meV, which is 94 meV above the exact hard-wall energy. That explains the sign and most of the 108 meV shift in the table. The full calculation also lets the wave functions adjust and fills higher subbands at 300 K, in an assumed 30 nm channel without depletion charge.

It shows a further failure of the triangular model. The subband spacing falls from 217 meV to 123 meV at 300 K. A cold gas held in one subband would have a Fermi energy of 132 meV. This exceeds even the 123 meV spacing found at 300 K, which suggests that the second subband is partly filled at low temperature too. At 300 K, where \(k_BT=26\) meV, 85 percent of the electrons are in the ground subband. These values assume no field beyond the electrons. Depletion charge in a real buffer can add a confining field there, which widens the spacing and raises the ground share.

*Exchange.* An electron at the subband bottom exchanges with occupied states of its own spin. For a cold gas in one subband, with \(k_F=\sqrt{2\pi n}=0.83\) nm⁻¹,

\[
\Sigma=-\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\frac{e^2G(k)}{2\varepsilon k}
=-\frac{e^2}{4\pi\varepsilon}\int_0^{k_F}G(k)\,dk ,
\]

where \(G\) is the average of \(e^{-k|z-z'|}\) over two trial densities. Screening weakens this shift, and correlation is left out, so −80 meV is not a correction to apply. Static screening by the same cold gas can reduce it by more than half.

*Band shape and mass.* A two-band estimate replaces \(T\) by \(T-\alpha T^2\), with \(\alpha=(1-m/m_e)^2/E_g=0.19\) eV⁻¹ for a gap \(E_g=3.4\) eV. To find \(\langle T^2\rangle\), multiply Airy's equation by \(x^2\psi'\) and integrate by parts:

\[
2\int_0^\infty x\psi'^2dx=3\langle x^2\rangle-2\epsilon\langle x\rangle .
\]

Also \(\int x\psi'^2dx=-\int x\psi\psi''dx=\epsilon\langle x\rangle-\langle x^2\rangle\). Hence \(5\langle x^2\rangle=4\epsilon\langle x\rangle\), and \(\langle x\rangle=2\epsilon/3\) gives \(\langle x^2\rangle=8\epsilon^2/15\). Since \(T\psi=(E-eFz)\psi\),

\[
\langle T^2\rangle=E_1^2\left(1-\frac43+\frac8{15}\right)=\frac{E_1^2}{5},
\]

and the shift is \(-0.19\times(0.290)^2/5\) eV \(=-3\) meV. The mass entry follows from \(E_1\propto m^{-1/3}\) at fixed \(F\).

*Breakdown.* The 2 MV/cm interface field is below the rough 3.3 MV/cm breakdown field of GaN. The self-consistent band bending, 0.59 eV in the assumed 30 nm channel, is smaller than the gap, so the well itself offers no path for interband tunnelling.

For these parameters, the choice of trial function matters less than either the hard wall or the uniform field taken alone. Those two model errors have opposite signs and partly cancel. In the self-consistent well the barrier lowers the level by about 80 meV, against the rise of 108 meV, which leaves a net shift of roughly 30 meV before exchange and correlation. Exchange and correlation lower the level further, by an amount that is not calculated here. The net shift is thus a small difference of large terms, and these estimates do not settle its sign. Replacing \(\psi_b\) by the Airy function would remove the 17 meV variational error of the triangular model and leave these model errors in place. The numerical output below gives the values in more detail.

## Table of computed values

```
Airy number a1: 2.33811
Airy number a2: 4.08795
optimal b times ell: 1.81712
trial energy / (e F ell): 2.47645
grid ground energy / (e F ell): 2.33810
trial energy excess: 5.917 %
squared overlap: 0.96727
lost overlap: 0.03273
upper bound on lost overlap: 0.07906
Gaussian trial energy / (e F ell): 2.34478
Gaussian trial excess: 0.285 %
input effective mass: 0.20 m_e
input mean field: 1.00 MV/cm
input relative permittivity: 10.0
hbar^2/(2m): 0.1905 eV nm^2
length ell: 1.2396 nm
energy unit e F ell: 123.96 meV
optimal b: 1.4658 1/nm
exact ground energy: 289.84 meV
trial ground energy: 306.99 meV
trial minus exact energy: 17.1 meV = 5.9 % of exact energy
exact mean distance: 1.932 nm
trial mean distance: 2.047 nm
sheet density: 1.105 10^13 cm^-2
interface field: 2.00 MV/cm
input rough breakdown field: 3.3 MV/cm
input barrier height: 1.8 eV
input barrier mass: 0.30 m_e
ground energy with finite barrier: 250.0 meV
finite-barrier shift: -39.8 meV = -13.7 % of exact energy
probability in barrier: 1.10 %
input temperature: 300 K
thermal energy: 25.9 meV
cold one-subband Fermi energy: 132.3 meV
triangular subband spacing: 216.9 meV
input channel thickness: 30 nm
self-consistent ground energy: 398.2 meV
self-consistent field shift: 108.4 meV = 37.4 % of exact energy
self-consistent spacing: 123.3 meV
self-consistent chemical potential above E1: 112.7 meV
electrons in ground subband: 85.4 %
total band bending: 0.587 eV
input band gap: 3.4 eV
mean field from wall force: 1.003 MV/cm
Fermi wave number: 0.833 1/nm
unscreened exchange shift: -80.0 meV = -27.6 % of exact energy
nonparabolicity alpha: 0.188 1/eV
nonparabolicity shift: -3.2 meV = -1.1 % of exact energy
input alternative mass: 0.22 m_e
alternative-mass shift: -9.1 meV = -3.1 % of exact energy
```
